# Orthogonalizing a one-projector ultrasoft lattice model: spectrum, kinetic terms, orbital hardness: a program that tests the result

```python
# Result under test: for H = T + D|beta><beta| and S = 1 + q|beta><beta| on a ring,
# S^(-1/2) H S^(-1/2) keeps the generalized spectrum of H psi = eps S psi, the
# kinetic operator gains projector terms, and for q > 0, D < 0 and beta not an
# eigenvector of T every orbital with
# <beta|psi> != 0 becomes harder (larger mean of the bare T per unit norm).
# Symbols: T = kinetic matrix, hopping t = 1 is the energy unit; beta = normalized
# projector; phi = S^(1/2) psi; b = <beta|psi>; lam = q*eps - D;
# s = sqrt(1+q) - 1; c = 1/sqrt(1+q) - 1; kappa = <beta|T|beta>.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq


def ring_kinetic(n_sites):
    one = np.eye(n_sites)
    return 2 * one - np.roll(one, 1, axis=0) - np.roll(one, -1, axis=0)


def matrix_power_from_eigenvectors(matrix, power):
    values, vectors = np.linalg.eigh(matrix)
    return (vectors * values**power) @ vectors.T


def hardness(T, orbitals):
    return np.sum(orbitals * (T @ orbitals), axis=0) / np.sum(orbitals**2, axis=0)


def solve_model(T, beta, q, D):
    """Generalized eigenproblem; phi uses the numerical square root of S."""
    P = np.outer(beta, beta)
    S = np.eye(len(beta)) + q * P
    eps, psi = eigh(T + D * P, S)
    phi = matrix_power_from_eigenvectors(S, 0.5) @ psi
    return eps, psi, phi, beta @ psi, hardness(T, psi), hardness(T, phi)


N, q, D = 60, 3.0, -5.8
centre = N // 2
T = ring_kinetic(N)
beta = np.zeros(N)
beta[centre - 1:centre + 2] = np.array([1.0, 2.0, 1.0]) / np.sqrt(6.0)
P = np.outer(beta, beta)
S = np.eye(N) + q * P
s, c = np.sqrt(1 + q) - 1, 1 / np.sqrt(1 + q) - 1
tau = T @ beta
kappa = beta @ tau
sigma2 = tau @ tau - kappa**2

# Square roots of the overlap against eigenvector-based matrix functions
S_inv_half = matrix_power_from_eigenvectors(S, -0.5)
assert np.allclose(S_inv_half, np.eye(N) + c * P, atol=1e-12)
assert np.allclose(matrix_power_from_eigenvectors(S, 0.5), np.eye(N) + s * P, atol=1e-12)

# Transformed kinetic operator and spectrum
T_new = T + c * (np.outer(beta, tau) + np.outer(tau, beta)) + c**2 * kappa * P
assert np.allclose(S_inv_half @ T @ S_inv_half, T_new, atol=1e-12)
H_new = T_new + D / (1 + q) * P
eps, psi, phi, b_all, K_psi_all, K_phi_all = solve_model(T, beta, q, D)
spectrum_error = np.max(np.abs(np.linalg.eigvalsh(H_new) - eps))
assert spectrum_error < 1e-11
assert np.allclose(phi.T @ phi, np.eye(N), atol=1e-10)
assert np.allclose(H_new @ phi, phi * eps, atol=1e-10)
assert np.sum(eps < -1e-10) == 1

# The added kinetic part: plane-wave elements, rank two, eigenvalues
delta_T = S_inv_half @ T @ S_inv_half - T
k = 2 * np.pi * np.arange(N) / N
t_k = 2 - 2 * np.cos(k)
waves = np.exp(1j * np.outer(np.arange(N), k)) / np.sqrt(N)
beta_k = waves.conj().T @ beta
delta_k = waves.conj().T @ delta_T @ waves
formula_k = np.outer(beta_k, beta_k.conj()) * (c * (t_k[:, None] + t_k) + c**2 * kappa)
assert np.allclose(delta_k, formula_k, atol=1e-12)
delta_values = np.linalg.eigvalsh(delta_T)
g = q * kappa / (2 * (1 + q))
root = np.sqrt(g**2 + c**2 * sigma2)
assert np.allclose(delta_values[[0, -1]], [-g - root, -g + root], atol=1e-12)
assert np.sum(np.abs(delta_values) > 1e-10) == 2

# Bound state: chain formula against diagonalization
def chain_energy(x):
    return 2 - x - 1 / x

def chain_G(x):
    return x * (x + 3) / (3 * (1 - x))

x = brentq(lambda y: (q * chain_energy(y) - D) * chain_G(y) - 1, 1e-3, 0.999, xtol=1e-14)
e0 = eps[0]
assert abs(chain_energy(x) - e0) < 1e-10
lam = q * e0 - D
resolvent_beta = np.linalg.solve(T - e0 * np.eye(N), beta)
G = beta @ resolvent_beta
G_prime = resolvent_beta @ resolvent_beta
assert abs(G - chain_G(x)) < 1e-10
assert abs(G_prime - x**2 * (3 - x) / (3 * (1 - x)**3)) < 1e-10
sign = np.sign(b_all[0])
psi0, phi0, b = sign * psi[:, 0], sign * phi[:, 0], abs(b_all[0])
K_psi, K_phi = K_psi_all[0], K_phi_all[0]
assert abs(b**2 - 1 / (lam**2 * G_prime + q)) < 1e-10
assert abs(K_psi - (e0 + G / G_prime)) < 1e-10
K_phi_formula = b**2 * (lam + e0 * lam**2 * G_prime + 2 * s * (lam + e0) + s**2 * kappa)
assert abs(K_phi - K_phi_formula) < 1e-10

# Plane-wave filter and covariance form of the hardening
psi_k, phi_k = waves.conj().T @ psi0, waves.conj().T @ phi0
r_k = 1 + s * (t_k - e0) / lam
assert np.allclose(phi_k, r_k * psi_k, atol=1e-10)
weight = np.abs(psi_k)**2 / np.sum(np.abs(psi_k)**2)
mean_r2 = weight @ r_k**2
covariance = weight @ (r_k**2 * t_k) - mean_r2 * (weight @ t_k)
assert abs(covariance / mean_r2 - (K_phi - K_psi)) < 1e-10

# Kinetic bookkeeping
kin_psi = psi0 @ T @ psi0
kin_added = phi0 @ delta_T @ phi0
assert abs(kin_psi - phi0 @ T_new @ phi0) < 1e-10
assert kin_added < 0
assert abs(kin_psi + D * b**2 - e0) < 1e-10
e_dropped = np.linalg.eigvalsh(T + D / (1 + q) * P)[0]
assert abs(e_dropped - e0) > 1e-2

# All orbitals of the example
coupled = b_all**2 > 1e-10
rise = K_phi_all - K_psi_all
assert np.all(rise[coupled] > 0)
assert np.allclose(rise[~coupled], 0, atol=1e-4)

# Random sweep of the hardening theorem
rng = np.random.default_rng(7)
T_small = ring_kinetic(24)
n_models, n_orbitals, smallest_rise = 200, 0, np.inf
for _ in range(n_models):
    trial = rng.normal(size=24)
    trial /= np.linalg.norm(trial)
    out = solve_model(T_small, trial, rng.uniform(0.1, 5), -rng.uniform(0.1, 8))
    change = out[5] - out[4]
    assert np.all(change > -1e-10)
    strong = out[3]**2 > 1e-6
    assert np.all(change[strong] > 0)
    n_orbitals += int(np.sum(strong))
    smallest_rise = min(smallest_rise, np.min(change[strong]))

# Cases outside the conditions: softening occurs
q_neg = -0.3
neg = solve_model(T, beta, q_neg, D)
assert neg[5][0] < neg[4][0]
D_rep = 5.8
rep = solve_model(T, beta, q, D_rep)
rep_coupled = rep[3]**2 > 1e-10
rep_change = (rep[5] - rep[4])[rep_coupled]
assert np.any(rep_change < 0)

print("Energies in units of the hopping t; other numbers dimensionless")
print(f"sites N = {N}, q = {q:.1f}, D = {D:.1f} t")
print("beta on its three sites =", np.round(beta[centre - 1:centre + 2], 6))
print(f"s = {s:.6f}, c = {c:.6f}")
print(f"kappa = <beta|T|beta> = {kappa:.6f} t")
print("tau = T beta, five central sites (t) =", np.round(tau[centre - 2:centre + 3], 6) + 0.0)
print(f"sigma^2 = {sigma2:.6f} t^2")
print(f"transformed projector strength D/(1+q) = {D / (1 + q):.6f} t")
print(f"coefficient c^2 kappa = {c**2 * kappa:.6f} t")
print(f"eigenvalues of added kinetic part = {delta_values[0]:.6f}, {delta_values[-1]:.6f} t")
print(f"largest spectrum difference = {spectrum_error:.1e} t")
print(f"bound state: x = {x:.6f}, energy = {e0:.6f} t")
print(f"lambda = {lam:.6f} t, G = {G:.6f} /t, G' = {G_prime:.6f} /t^2")
print(f"b^2 = {b**2:.6f}, b = {b:.6f}")
print(f"ordinary norm <psi|psi> = {psi0 @ psi0:.6f}, <phi|phi> = {phi0 @ phi0:.6f}")
print("psi at distance 0,1,2,3 =", np.round(psi0[centre:centre + 4], 6))
print("phi at distance 0,1,2,3 =", np.round(phi0[centre:centre + 4], 6))
print(f"neighbour/centre ratio: psi {psi0[centre + 1] / psi0[centre]:.6f}, "
      f"phi {phi0[centre + 1] / phi0[centre]:.6f}")
for t_value in (0.0, 2.0, 4.0):
    print(f"filter r at kinetic energy {t_value:.0f} t = {1 + s * (t_value - e0) / lam:.6f}")
print(f"hardness K_psi = {K_psi:.6f} t, K_phi = {K_phi:.6f} t, ratio = {K_phi / K_psi:.6f}")
print(f"expectation of the kinetic term of H in psi, <psi|T|psi> = {kin_psi:.6f} t")
print(f"expectation of added kinetic part in phi = {kin_added:.6f} t")
print(f"projector energy D b^2 = {D * b**2:.6f} t")
print(f"lowest level if added kinetic part is dropped = {e_dropped:.6f} t")
print(f"coupled orbitals in example = {np.sum(coupled)}, hardened = {np.sum(rise[coupled] > 0)}")
print(f"random sweep: models = {n_models}, coupled orbitals = {n_orbitals}, "
      f"smallest rise = {smallest_rise:.1e} t")
print(f"q = {q_neg:.1f}, D = {D:.1f} t: bound energy = {neg[0][0]:.6f} t, "
      f"K_psi = {neg[4][0]:.6f} t, K_phi = {neg[5][0]:.6f} t")
print(f"q = {q:.1f}, D = {D_rep:.1f} t: coupled = {len(rep_change)}, "
      f"softened = {np.sum(rep_change < 0)}, hardened = {np.sum(rep_change > 0)}")
print("all good")
```

Printed output:

```
Energies in units of the hopping t; other numbers dimensionless
sites N = 60, q = 3.0, D = -5.8 t
beta on its three sites = [0.408248 0.816497 0.408248]
s = 1.000000, c = -0.500000
kappa = <beta|T|beta> = 0.666667 t
tau = T beta, five central sites (t) = [-0.408248  0.        0.816497  0.       -0.408248]
sigma^2 = 0.555556 t^2
transformed projector strength D/(1+q) = -1.450000 t
coefficient c^2 kappa = 0.166667 t
eigenvalues of added kinetic part = -0.698764, 0.198764 t
largest spectrum difference = 3.6e-15 t
bound state: x = 0.333333, energy = -1.333333 t
lambda = 1.800000 t, G = 0.555556 /t, G' = 0.333333 /t^2
b^2 = 0.245098, b = 0.495074
ordinary norm <psi|psi> = 0.264706, <phi|phi> = 1.000000
psi at distance 0,1,2,3 = [0.363803 0.242536 0.080845 0.026948]
phi at distance 0,1,2,3 = [0.768029 0.444649 0.080845 0.026948]
neighbour/centre ratio: psi 0.666667, phi 0.578947
filter r at kinetic energy 0 t = 1.740741
filter r at kinetic energy 2 t = 2.851852
filter r at kinetic energy 4 t = 3.962963
hardness K_psi = 0.333333 t, K_phi = 0.480392 t, ratio = 1.441176
expectation of the kinetic term of H in psi, <psi|T|psi> = 0.088235 t
expectation of added kinetic part in phi = -0.392157 t
projector energy D b^2 = -1.421569 t
lowest level if added kinetic part is dropped = -1.013249 t
coupled orbitals in example = 30, hardened = 30
random sweep: models = 200, coupled orbitals = 2569, smallest rise = 1.7e-06 t
q = -0.3, D = -5.8 t: bound energy = -7.420904 t, K_psi = 0.550909 t, K_phi = 0.530108 t
q = 3.0, D = 5.8 t: coupled = 30, softened = 16, hardened = 14
all good
```
